# Dielectric constant from a zigzag potential: slopes, kinks and convergence: a numerical check

```python
"""
Result under test: in an insulating supercell with a zigzag external potential
of slopes +F and -F, eps_inf = F / s, where s is the one-period difference
quotient of the self-consistent electrostatic potential far from the kinks.
The error of s decays exponentially with distance from a kink.

Model (Rydberg units, H = p^2 + potential): period A_LAT along z, two electrons
per cell and transverse area AREA, density uniform in the plane, in-plane motion
frozen (if it were free, the system would be a metal), ionic potential
-v0*cos(2 pi z/A_LAT), Hartree potential V'' = -8 pi n, local Slater exchange.
Potentials are electron potential energies. The reference eps_inf comes from
primitive-cell linear response, with no sawtooth and no supercell.
"""
import numpy as np
from scipy import constants

A_LAT = 5.0        # lattice period, bohr
AREA = 30.0        # transverse area per chain, bohr^2
M = 9              # grid points per cell
H = A_LAT / M      # grid spacing, bohr
SIGMA = 1.0        # Gaussian rounding of the kinks, bohr
FIELD = 1.0e-3     # bare slope, Ry/bohr
V_NARROW, V_WIDE = 0.45, 0.90   # ionic amplitudes, Ry


def wavevectors(n):
    return 2 * np.pi * np.fft.fftfreq(n, d=H)


def kinetic(n, k):
    """Matrix of (p+k)^2 on the periodic grid; k may be complex."""
    g = wavevectors(n)
    return np.fft.ifft(((k + g) ** 2)[:, None] * np.fft.fft(np.eye(n), axis=0),
                       axis=0)


def coulomb_factor(n):
    g = wavevectors(n)
    factor = np.zeros(n)
    factor[1:] = 8 * np.pi / g[1:] ** 2
    return factor


def exchange(density):
    return -2 * (3 * density / np.pi) ** (1 / 3)


def k_mesh(n_cells):
    """Half of a uniform mesh; time reversal supplies the other half."""
    m = max(1, 32 // n_cells)
    return 2 * np.pi / (n_cells * A_LAT) * (np.arange(m) + 0.5) / (2 * m)


def zigzag(n_cells, field):
    n = n_cells * M
    z = np.arange(n) * H
    length = n * H
    triangle = field * (np.minimum(z, length - z) - length / 4)
    smooth = np.exp(-0.5 * (SIGMA * wavevectors(n)) ** 2)
    return np.fft.ifft(np.fft.fft(triangle) * smooth).real


def scf(n_cells, v0, field):
    """Self-consistent solution with Anderson mixing of Hartree + exchange."""
    n = n_cells * M
    ion = -v0 * np.cos(2 * np.pi * np.arange(n) / M)
    ext = zigzag(n_cells, field)
    kin = [kinetic(n, k) for k in k_mesh(n_cells)]
    coul = coulomb_factor(n)
    w = np.zeros(n)
    hist_w, hist_r = [], []
    for _ in range(100):
        density = np.zeros(n)
        for t in kin:
            ham = t + np.diag(ion + ext + w)
            u = np.linalg.eigh((ham + ham.conj().T) / 2)[1][:, :n_cells]
            density += 2 / (AREA * H * len(kin)) * np.sum(np.abs(u) ** 2, axis=1)
        hartree = np.fft.ifft(coul * np.fft.fft(density)).real
        vx = exchange(density)
        r = hartree + vx - w
        if np.max(np.abs(r)) < 1e-11:
            return dict(ext=ext, ion=ion, hartree=hartree, vx=vx, density=density)
        hist_w.append(w)
        hist_r.append(r)
        hist_w, hist_r = hist_w[-9:], hist_r[-9:]
        if len(hist_r) == 1:
            w = w + 0.3 * r
        else:
            d_r = np.array([r - x for x in hist_r[:-1]]).T
            d_w = np.array([w - x for x in hist_w[:-1]]).T
            c = np.linalg.lstsq(d_r, r, rcond=None)[0]
            w = w - d_w @ c + 0.3 * (r - d_r @ c)
    raise AssertionError("self-consistency not reached")


def odd_part(v):
    """Half-supercell translation reverses the field; even orders cancel."""
    return 0.5 * (v - np.roll(v, -(len(v) // 2)))


def period_slope(v):
    return (np.roll(v, -M) - v) / A_LAT


def middle(n_cells):
    return n_cells * M // 4 - M // 2


def eps_middle(sol, n_cells, field):
    dv = odd_part(sol["ext"] + sol["hartree"])
    return field / period_slope(dv)[middle(n_cells)]


def linear_response(ground):
    """eps_inf with and without local fields (Hartree and exchange), sums over states."""
    pot = ground["ion"] + ground["hartree"] + ground["vx"]
    ks = k_mesh(1)
    g = wavevectors(M)
    chi0 = np.zeros((M, M))
    n_z = np.zeros(M)
    p_zz = 0.0
    pref = 2 / (AREA * H * len(ks))
    for k in ks:
        ham = kinetic(M, k) + np.diag(pot)
        e, u = np.linalg.eigh((ham + ham.conj().T) / 2)
        p_uv = np.fft.ifft((k + g) * np.fft.fft(u[:, 0]))
        gap = e[1:] - e[0]
        z_cv = -2j * (u[:, 1:].conj().T @ p_uv) / gap
        pair = u[:, :1].conj() * u[:, 1:]
        chi0 -= pref * 2 * ((pair / gap) @ pair.conj().T).real
        n_z -= pref * 2 * (pair @ (z_cv / gap)).real
        p_zz -= pref * H / A_LAT * 2 * np.sum(np.abs(z_cv) ** 2 / gap)
    kernel = np.fft.ifft(coulomb_factor(M)[:, None]
                         * np.fft.fft(np.eye(M), axis=0), axis=0).real
    kernel += np.diag(ground["vx"] / (3 * ground["density"]))
    d_n = np.linalg.solve(np.eye(M) - chi0 @ kernel, n_z)
    dipole = p_zz + H / A_LAT * n_z @ (kernel @ d_n)
    return 1 - 8 * np.pi * dipole, 1 - 8 * np.pi * p_zz


def gap_and_branch(ground):
    """Zone-boundary gap and imaginary k at which the two bands merge."""
    pot = np.diag(ground["ion"] + ground["hartree"] + ground["vx"])

    def lowest_two(kappa):
        e = np.linalg.eigvals(kinetic(M, np.pi / A_LAT + 1j * kappa) + pot)
        return e[np.argsort(e.real)][:2]

    e0 = lowest_two(0.0)
    lo, hi = 0.0, 1.0
    for _ in range(40):
        mid = 0.5 * (lo + hi)
        d = lowest_two(mid)[1] - lowest_two(mid)[0]
        if abs(d.imag) > abs(d.real):
            hi = mid
        else:
            lo = mid
    return (e0[1] - e0[0]).real, 0.5 * (lo + hi)


def kink_errors(sol, n_cells, last):
    """Largest relative deviation from the middle slope, sampled in cell j from a kink."""
    s = period_slope(odd_part(sol["ext"] + sol["hartree"]))
    rel = np.abs(s / s[middle(n_cells)] - 1)
    return np.array([rel[M * j - M // 2: M * j - M // 2 + M].max()
                     for j in range(1, last + 1)])


# Primitive-cell reference
ground = scf(1, V_NARROW, 0.0)
eps_ref, eps_no_lf = linear_response(ground)
gap, kappa_b = gap_and_branch(ground)

# Supercells of growing length
sizes = [4, 8, 12, 16, 24, 32]
runs = {n: scf(n, V_NARROW, FIELD) for n in sizes}
eps = {n: eps_middle(runs[n], n, FIELD) for n in sizes}

# Field dependence at fixed length
eps_2f = eps_middle(scf(16, V_NARROW, 2 * FIELD), 16, 2 * FIELD)
eps_4f = eps_middle(scf(16, V_NARROW, 4 * FIELD), 16, 4 * FIELD)
field_ratio = (eps_4f - eps_2f) / (eps_2f - eps[16])
assert abs(field_ratio - 4) < 0.6          # next order in the field remains
eps_zero_field = eps[32] - (eps_2f - eps[16]) / 3
assert abs(eps_zero_field / eps_ref - 1) < 1e-4

# Deep-bulk structure in the longest cell
big = runs[32]
i_mid = middle(32)
dv = odd_part(big["ext"] + big["hartree"])
s_mid = period_slope(dv)[i_mid]
s_direct = period_slope(big["ext"] + big["hartree"])[i_mid]
s_ks = period_slope(odd_part(big["ext"] + big["hartree"] + big["vx"]))[i_mid]
assert abs(s_direct / s_mid - 1) < 1e-5
assert abs(s_ks / s_mid - 1) < 1e-5
g_big = wavevectors(len(dv))
point_slope = np.fft.ifft(1j * g_big * np.fft.fft(dv)).real[i_mid:i_mid + M]
assert (point_slope.max() - point_slope.min()) / s_mid > 0.1

# Decay away from the kink
err = kink_errors(big, 32, 6)
rates = np.log(err[:-1] / err[1:]) / A_LAT
assert np.all(err[1:] < 0.5 * err[:-1])
rate = np.log(err[1] / err[3]) / (2 * A_LAT)
assert 0.9 < rate / (2 * kappa_b) < 1.8    # algebraic prefactor not removed

ground_w = scf(1, V_WIDE, 0.0)
eps_ref_w, _ = linear_response(ground_w)
gap_w, kappa_w = gap_and_branch(ground_w)
wide = scf(24, V_WIDE, FIELD)
eps_w = eps_middle(wide, 24, FIELD)
err_w = kink_errors(wide, 24, 4)
rate_w = np.log(err_w[1] / err_w[3]) / (2 * A_LAT)
assert gap_w > gap and rate_w > rate
assert 0.9 < rate_w / (2 * kappa_w) < 1.8
assert abs(eps_w / eps_ref_w - 1) < 1e-3   # finite field not extrapolated

# Estimators contaminated by the kinks
swing, harmonic = {}, {}
for n in (16, 32):
    bare = runs[n]["ext"]
    screened = odd_part(bare + runs[n]["hartree"])
    half = n * M // 2
    swing[n] = (bare[half] - bare[0]) / (screened[half] - screened[0])
    harmonic[n] = (np.fft.fft(bare)[1] / np.fft.fft(screened)[1]).real
swing_ratio = (1 / swing[16] - 1 / eps[32]) / (1 / swing[32] - 1 / eps[32])
harm_ratio = (1 / harmonic[16] - 1 / eps[32]) / (1 / harmonic[32] - 1 / eps[32])
assert 1.85 < swing_ratio < 2.15
assert 3.3 < harm_ratio < 4.5

ry_ev = constants.value("Rydberg constant times hc in eV")
bohr_ang = constants.value("Bohr radius") * 1e10
print(f"period {A_LAT} bohr, area {AREA} bohr^2, kink rounding {SIGMA} bohr")
print(f"grid points per cell {M}, ionic amplitude {V_NARROW} Ry")
print(f"bare slope F = {FIELD:.4f} Ry/bohr = {FIELD*ry_ev/bohr_ang:.5f} eV/angstrom")
print(f"band gap = {gap:.5f} Ry")
print(f"bare swing, 32 cells = {big['ext'].max()-big['ext'].min():.5f} Ry")
print(f"screened swing, 32 cells = {dv.max()-dv.min():.5f} Ry")
print(f"eps_inf, linear response = {eps_ref:.6f}")
print(f"eps, linear response without Hartree and exchange local fields = {eps_no_lf:.6f}")
print("cells, length (bohr), quarter length (bohr), eps from middle slope:")
for n in sizes:
    print(f"  {n:2d}  {n*A_LAT:5.0f}  {n*A_LAT/4:5.1f}  {eps[n]:.6f}")
print(f"screened middle slope, 32 cells = {s_mid:.8e} Ry/bohr")
print(f"eps_inf extrapolated to zero field = {eps_zero_field:.6f}")
print(f"relative difference from linear response = {eps_zero_field/eps_ref-1:.1e}")
print(f"eps at F, 2F, 4F (16 cells) = {eps[16]:.6f}, {eps_2f:.6f}, {eps_4f:.6f}")
print(f"ratio of successive field shifts = {field_ratio:.4f}")
print(f"slope at grid points / mean slope, middle cell: min {point_slope.min()/s_mid:.4f},"
      f" max {point_slope.max()/s_mid:.4f}")
print(f"relative slope change from adding exchange = {s_ks/s_mid-1:.1e}")
print("kink distance from (bohr), to (bohr), largest sampled relative deviation from middle slope:")
for j, value in enumerate(err, start=1):
    print(f"  {j*A_LAT:4.0f}  {(j+1)*A_LAT:4.0f}  {value:.3e}")
print("successive decay rates (1/bohr): " + ", ".join(f"{x:.4f}" for x in rates))
print(f"branch-point rate 2*kappa_b = {2*kappa_b:.4f} 1/bohr")
print(f"branch-point decay length = {1/(2*kappa_b):.3f} bohr"
      f" = {bohr_ang/(2*kappa_b):.3f} angstrom")
print(f"mean rate, second to fourth interval = {rate:.4f} 1/bohr")
print(f"wide-gap crystal: ionic amplitude {V_WIDE} Ry, gap {gap_w:.5f} Ry")
print(f"  eps slope (24 cells) {eps_w:.6f}, linear response {eps_ref_w:.6f}")
print(f"  mean rate {rate_w:.4f} 1/bohr, 2*kappa_b {2*kappa_w:.4f} 1/bohr")
print(f"eps from swings: 16 cells {swing[16]:.5f}, 32 cells {swing[32]:.5f}")
print(f"  ratio of errors in 1/eps on doubling L = {swing_ratio:.4f}")
print(f"eps from first harmonic: 16 cells {harmonic[16]:.5f},"
      f" 32 cells {harmonic[32]:.5f}")
print(f"  ratio of errors in 1/eps on doubling L = {harm_ratio:.4f}")
print("all tests passed")
```

Printed output:

```
period 5.0 bohr, area 30.0 bohr^2, kink rounding 1.0 bohr
grid points per cell 9, ionic amplitude 0.45 Ry
bare slope F = 0.0010 Ry/bohr = 0.02571 eV/angstrom
band gap = 0.41346 Ry
bare swing, 32 cells = 0.07845 Ry
screened swing, 32 cells = 0.02378 Ry
eps_inf, linear response = 3.527962
eps, linear response without Hartree and exchange local fields = 3.638868
cells, length (bohr), quarter length (bohr), eps from middle slope:
   4     20    5.0  2.856155
   8     40   10.0  3.491366
  12     60   15.0  3.525037
  16     80   20.0  3.527667
  24    120   30.0  3.528004
  32    160   40.0  3.528010
screened middle slope, 32 cells = 2.83445870e-04 Ry/bohr
eps_inf extrapolated to zero field = 3.527963
relative difference from linear response = 2.3e-07
eps at F, 2F, 4F (16 cells) = 3.527667, 3.527809, 3.528376
ratio of successive field shifts = 4.0047
slope at grid points / mean slope, middle cell: min -0.0023, max 1.8428
relative slope change from adding exchange = -1.4e-09
kink distance from (bohr), to (bohr), largest sampled relative deviation from middle slope:
     5    10  9.836e-02
    10    15  4.420e-03
    15    20  3.611e-04
    20    25  4.194e-05
    25    30  5.669e-06
    30    35  7.963e-07
successive decay rates (1/bohr): 0.6205, 0.5010, 0.4306, 0.4003, 0.3925
branch-point rate 2*kappa_b = 0.3264 1/bohr
branch-point decay length = 3.064 bohr = 1.621 angstrom
mean rate, second to fourth interval = 0.4658 1/bohr
wide-gap crystal: ionic amplitude 0.9 Ry, gap 0.84252 Ry
  eps slope (24 cells) 1.638601, linear response 1.638598
  mean rate 0.7762 1/bohr, 2*kappa_b 0.6522 1/bohr
eps from swings: 16 cells 3.08881, 32 cells 3.29817
  ratio of errors in 1/eps on doubling L = 2.0404
eps from first harmonic: 16 cells 3.41743, 32 cells 3.49947
  ratio of errors in 1/eps on doubling L = 3.9678
all tests passed
```
